Dear Ines,

In an InGaAs/InAlAs superlattice whose electrons occupy one miniband, the effective density of states $N_c$ depends on the ratio of the miniband width to $k_BT$. Together with the donor energy and the doping, it fixes how many electrons a compensated crystal holds in the miniband. Here is that calculation as a problem with its solution.

## The problem

A model InGaAs/InAlAs superlattice has period $d$ = 10 nm and is held at $T$ = 77 K. Its lowest conduction miniband is

$$E(k_t,k_z)=\frac12\,\frac{\hbar^2k_t^2}{m}+\frac{D}{2}\left[1-\cos(k_zd)\right],\qquad -\frac{\pi}{d}<k_z\le\frac{\pi}{d}.$$

Here $k_t$ is the wave number in the layer plane, $k_z$ the one along the growth axis, and $D$ the full width of the miniband. Energies are counted from the miniband bottom. The in-plane mass is assumed to be $m$ = 0.045 $m_e$, and the width is assumed to be $D$ = 20 meV.

The crystal contains $N_D$ = 6 × 10¹⁵ cm⁻³ donors and $N_A$ = 2 × 10¹⁵ cm⁻³ acceptors. Each donor binds at most one electron, in a level of spin degeneracy 2 at an assumed depth $E_d$ = 5 meV below the miniband bottom. Every acceptor has taken up one electron. Holes and higher minibands are left out of the model, there is one valley, and each miniband state is doubly spin degenerate. All concentrations are averages over whole periods.

1. Derive $N_c$ and its forms for $k_BT\ll D$ and $k_BT\gg D$.
2. Evaluate $N_c$ and compare it with both limiting forms.
3. Find the local exponent $s=d\ln N_c/d\ln T$ at fixed $m$, $d$ and $D$, and the mean electron energy.
4. Find the electron concentration $n$ and the chemical potential $\mu$, using Boltzmann statistics for the miniband.
5. Bound the error in $n$ that Boltzmann statistics causes.

## Solution, part 1: counting the states

In Boltzmann statistics a state of energy $E$ has mean occupation $e^{(\mu-E)/k_BT}$. The factor $e^{\mu/k_BT}$ is common to all states, so $n=N_c\,e^{\mu/k_BT}$ with

$$N_c=\frac{2}{(2\pi)^3}\int d^2k_t\int_{-\pi/d}^{\pi/d}dk_z\;e^{-E(k_t,k_z)/k_BT}.$$

The energy is a sum of an in-plane and an axial part, so the integral is a product. The in-plane factor is a Gaussian integral:

$$\int d^2k_t\,e^{-\frac12\hbar^2k_t^2/(mk_BT)}=2\pi\int_0^\infty k_t\,e^{-\frac12\hbar^2k_t^2/(mk_BT)}\,dk_t=\frac{2\pi mk_BT}{\hbar^2}.$$

For the axial factor, set $\theta=k_zd$ and $u=D/(2k_BT)$. The modified Bessel function of order zero is $I_0(u)=\frac1\pi\int_0^\pi e^{u\cos\theta}d\theta$, and therefore

$$\int_{-\pi/d}^{\pi/d}dk_z\,e^{-u[1-\cos(k_zd)]}=\frac1d\int_{-\pi}^{\pi}e^{-u(1-\cos\theta)}\,d\theta=\frac{2\pi}{d}\,e^{-u}I_0(u).$$

Multiplying the two factors by $2/(2\pi)^3$ gives

$$\boxed{N_c=\frac{mk_BT}{\pi\hbar^2d}\,f(u),\qquad f(u)=e^{-u}I_0(u),\qquad u=\frac{D}{2k_BT}}$$

The units are those of a concentration: $mk_BT/\hbar^2$ has the unit kg J/(J² s²) = m⁻², and division by $d$ turns this into m⁻³.

### The same result from the density of states

In-plane motion contributes $m/(\pi\hbar^2)$ states per area and energy, spin included, for each $k_z$ whose axial energy lies below $E$. Those $k_z$ fill the fraction $\theta_E/\pi$ of the zone, where $E=\frac D2(1-\cos\theta_E)$. The density of states per volume is thus

$$g(E)=\frac{m}{\pi\hbar^2d}\times\begin{cases}\dfrac1\pi\arccos\!\left(1-\dfrac{2E}{D}\right), & 0\le E\le D,\\ 1, & E>D.\end{cases}$$

Since $g(0)=0$, integration by parts gives $\int_0^\infty g\,e^{-E/k_BT}dE=k_BT\int_0^D g'(E)\,e^{-E/k_BT}dE$. With $g'(E)\,dE=\frac{m}{\pi\hbar^2d}\frac{d\theta}{\pi}$ this is the boxed result again.

For $E\ll D$ the arccosine tends to $2\sqrt{E/D}$, so $g$ starts as a square root. Above $D$ it is a plateau. The two limits of $N_c$ belong to these two parts of $g$.

### Low temperature or wide miniband

For $k_BT\ll D$ we have $u\gg1$, and small $\theta$ dominates the axial integral. There $1-\cos\theta\simeq\theta^2/2-\theta^4/24$. The quadratic term gives a Gaussian, whose limits may be moved to $\pm\infty$ with an exponentially small change:

$$\frac{1}{2\pi}\int_{-\infty}^{\infty}e^{-u\theta^2/2}d\theta=\frac{1}{\sqrt{2\pi u}}.$$

Under this Gaussian the mean of $\theta^4$ is $3/u^2$. The quartic term therefore multiplies the result by $1+\frac{u}{24}\frac{3}{u^2}=1+\frac{1}{8u}$ to first order in $1/u$. With $1/(8u)=k_BT/(4D)$,

$$N_c\simeq N_{3}\left(1+\frac{k_BT}{4D}\right),\qquad N_{3}=\frac{mk_BT}{\pi\hbar^2d}\sqrt{\frac{k_BT}{\pi D}}.$$

The miniband bottom has the axial energy $Dd^2k_z^2/4$. Equating this with $\frac12\hbar^2k_z^2/m_z$ gives the axial mass

$$m_z=\frac{2\hbar^2}{Dd^2}.$$

In terms of this mass,

$$N_{3}=2\sqrt{m_z}\,m\left(\frac{k_BT}{2\pi\hbar^2}\right)^{3/2},$$

which is the effective density of states of a three-dimensional band with masses $m$, $m$ and $m_z$. It varies as $T^{3/2}$.

### High temperature or narrow miniband

For $k_BT\gg D$ we have $u\ll1$, and $f(u)=1-u+\dots$ gives

$$N_c\simeq N_2-\frac{mD}{2\pi\hbar^2d},\qquad N_2=\frac{mk_BT}{\pi\hbar^2d}.$$

The leading term $N_2$ is linear in $T$. It is the effective density of states of one two-dimensional subband, $mk_BT/(\pi\hbar^2)$ per area, divided by the period. The next term is constant in temperature.

## Solution, part 2: the value of $N_c$

The thermal energy is $k_BT$ = 6.64 meV, so

$u=D/(2k_BT)$ = 1.51, and $f(u)$ = 0.366.

The sheet value is $mk_BT/(\pi\hbar^2)$ = 1.25 × 10¹¹ cm⁻². Division by the period of 10 nm gives the two-dimensional form

$N_2$ = 1.25 × 10¹⁷ cm⁻³.

Multiplication by $f(u)$ gives the effective density of states of the miniband:

**$N_c$ = 4.57 × 10¹⁶ cm⁻³.**

The axial mass at the miniband bottom is $m_z$ = 0.0762 $m_e$, and the three-dimensional form is

$N_3$ = 4.05 × 10¹⁶ cm⁻³.

Here $N_c$ lies between the two limiting forms: it is 1.13 times $N_3$ and 0.366 times $N_2$.

To see both limits at the same temperature, keep $m$ and $d$ and replace $D$ by two further assumed widths. The last column is the exponent $s$ derived in part 3.

| $D$ (meV) | $u$ | $N_c$ (cm⁻³) | $N_c/N_2$ | $N_c/N_3$ | $s$ |
|---|---|---|---|---|---|
| 1 | 0.0754 | 1.16 × 10¹⁷ | 0.929 | 0.639 | 1.07 |
| 20 | 1.51 | 4.57 × 10¹⁶ | 0.366 | 1.13 | 1.61 |
| 200 | 15.1 | 1.29 × 10¹⁶ | 0.104 | 1.01 | 1.51 |

In the first row $N_c$ agrees with the two-dimensional form to within a tenth. In the last row it agrees with the three-dimensional form to within a hundredth.

## Solution, part 3: the temperature exponent

At fixed $D$, $u$ varies as $1/T$, so $du/d\ln T=-u$. With $I_0'(u)=I_1(u)$ the logarithm of the boxed result gives

$$s=\frac{d\ln N_c}{d\ln T}=1-u\,\frac{d\ln f}{du}=1+u\left[1-\frac{I_1(u)}{I_0(u)}\right].$$

For $u\to0$ this tends to 1. For large $u$ the expansion in part 1 gives $s\simeq\frac32+\frac{k_BT}{4D}$, so the value $\frac32$ is approached from above.

For the superlattice of the problem, $s$ = 1.61. This exceeds $\frac32$, although the two limiting laws have the exponents 1 and $\frac32$. A power law matched to the value and slope of $N_c$ at 77 K therefore has an exponent outside the interval between the two limits.

The exponent is also an energy. The Boltzmann average of $E$ is

$$\langle E\rangle=-\frac{d\ln N_c}{d(1/k_BT)}=k_BT^2\,\frac{d\ln N_c}{dT}=s\,k_BT.$$

Its value is $\langle E\rangle$ = 10.7 meV. The in-plane motion supplies $k_BT$ = 6.64 meV of it, and the axial motion supplies the remaining 4.02 meV. A parabolic axial band would supply $k_BT/2$ = 3.32 meV. The difference raises $s$ above $\frac32$.

## Solution, part 4: electrons from compensated donors

A donor is either empty, with statistical weight 1, or holds one electron in one of two spin states. The occupied states have total weight $2e^{(\mu+E_d)/k_BT}$, because the level lies at $-E_d$. The concentrations of ionized and neutral donors therefore obey

$$\frac{N_D^+}{N_D^0}=\frac12\,e^{-(\mu+E_d)/k_BT}.$$

Multiplying by $n=N_ce^{\mu/k_BT}$ removes the chemical potential:

$$\frac{n\,N_D^+}{N_D^0}=K,\qquad K=\frac{N_c}{2}\,e^{-E_d/k_BT}.$$

Charge neutrality requires $N_D^+=n+N_A$, and hence $N_D^0=N_D-N_A-n$. Substitution gives a quadratic equation,

$$n^2+(N_A+K)\,n-K(N_D-N_A)=0,$$

whose positive root is

$$n=\frac12\left[\sqrt{(N_A+K)^2+4(N_D-N_A)K}-(N_A+K)\right].$$

With $E_d/k_BT$ = 0.754, the constant is $K$ = 1.08 × 10¹⁶ cm⁻³. The net doping is $N_D-N_A$ = 4.00 × 10¹⁵ cm⁻³, and the root is

**$n$ = 2.77 × 10¹⁵ cm⁻³.**

This is 69.3 percent of the net doping. Per period it amounts to a sheet concentration $nd$ = 2.77 × 10⁹ cm⁻².

The chemical potential follows from $\mu=k_BT\ln(n/N_c)$:

**$\mu$ = −18.6 meV,**

counted from the miniband bottom. The negative sign places it below the miniband.

The choice of $N_c$ enters $n$ through $K$. If $N_2$ is put in place of $N_c$, the same root gives 3.38 × 10¹⁵ cm⁻³, which is 22.0 percent too high. If $N_3$ is put in its place, the root gives 2.68 × 10¹⁵ cm⁻³, which is 3.17 percent too low.

## Solution, part 5: a bound on the Boltzmann error

With Fermi–Dirac occupation, the in-plane integral for a given axial energy gives a logarithm. The electron concentration at chemical potential $\mu$ is then

$$n_F(\mu)=N_2\,\frac1\pi\int_0^\pi\ln(1+y)\,d\theta,\qquad y=e^{\mu/k_BT-u(1-\cos\theta)}.$$

For $y>0$ the logarithm obeys $y-\frac{y^2}{2}<\ln(1+y)<y$. The zone average of $y$ is $e^{\mu/k_BT}f(u)$, and that of $y^2$ is $e^{2\mu/k_BT}f(2u)$. At the chemical potential of part 4, where $e^{\mu/k_BT}=n/N_c$, this gives

$$n(1-\delta)<n_F(\mu)<n,\qquad \delta=\frac{n}{N_c}\,\frac{f(2u)}{2f(u)}.$$

The bound carries over to the concentration $n^*$ that satisfies neutrality with Fermi–Dirac statistics, in three steps.

- At the $\mu$ of part 4, $n_F+N_A$ is smaller than $N_D^+$. Since $n_F$ rises with $\mu$ and $N_D^+$ falls, neutrality is restored at a higher chemical potential.
- At that higher value $N_D^+$ is smaller than before, so $n^*=N_D^+-N_A$ is smaller than $n$.
- At that higher value $n_F$ is larger than $n_F(\mu)$, so $n^*$ is larger than $n(1-\delta)$.

Hence $n(1-\delta)<n^*<n$. With $n/N_c$ = 0.0606 and $f(2u)$ = 0.242, the bound is $\delta$ = 0.0201. Within the model, Boltzmann statistics thus overestimates the electron concentration by less than 2.01 percent of $n$, and $n^*$ lies between 2.72 × 10¹⁵ cm⁻³ and 2.77 × 10¹⁵ cm⁻³.

Yours,
Tomas